## Response of extracted ionisation coefficients to doping and to errors in the data

**Question.** The ionisation coefficients of a 4H-SiC p⁺n diode with donor density $N$ = 2 × 10¹⁶ cm⁻³ are extracted from its multiplication factors for electron and hole injection. Find the sign and size of the effect if

- (a) the doping is doubled;
- (b) the analysis uses a doping too high by the fraction $\delta$ = 0.1;
- (c) one multiplication factor is read too high by the fraction $\gamma$ = 0.05;
- (d) holes carry the fraction $f$ = 0.05 of the primary current in the electron measurement.

### The extraction formulas

Take an abrupt one-sided junction at $x=0$ in steady state below breakdown. The donors are fully ionised, the n layer is thicker than the depletion width $W$, and mobile space charge and recombination in the depletion layer are omitted. With permittivity $\varepsilon$, elementary charge $q$ and $s=\varepsilon/(qN)$, the field magnitude is $E=E_m-x/s$. Hence $W=sE_m$, and the reverse bias plus built-in voltage is $U=sE_m^2/2$.

Let the electron and hole coefficients $\alpha$ and $\beta$, in pairs created per unit path, be functions of the local field. Electrons drift towards $x=W$ and holes towards $x=0$, so a pair starting at $x$ yields a total of

$$M(x)=1+\int_0^x\beta M\,dx'+\int_x^W\alpha M\,dx' \tag{1}$$

pairs. Electron injection from the p⁺ side gives $M_n=M(0)$, and hole injection from the n side gives $M_p=M(W)$. Differentiation yields $dM/dx=(\beta-\alpha)M$, so $M=M_pe^{\varphi(E)}$ with $\varphi(E)=s\int_0^E(\alpha-\beta)\,dE'$. This solution at $x=0$, and Eq. (1) at $x=W$, give

$$\ln\frac{M_n}{M_p}=\varphi(E_m),\qquad 1-\frac1{M_p}=s\int_0^{E_m}\beta e^{\varphi}\,dE .$$

The integrands do not contain $E_m$. Differentiating with respect to it and using $e^{\varphi(E_m)}=M_n/M_p$, we obtain

$$\beta(E_m)=\frac{qN}{\varepsilon}\frac{1}{M_nM_p}\frac{dM_p}{dE_m},\qquad \alpha(E_m)=\beta(E_m)+\frac{qN}{\varepsilon}\frac{d}{dE_m}\ln\frac{M_n}{M_p}. \tag{2}$$

### Model diode

Assume $\varepsilon/\varepsilon_0$ = 10, $\beta=ae^{-b/E}$ and $\alpha=k\beta$, with assumed values $a$ = 5 × 10⁶ cm⁻¹, $b$ = 1.5 × 10⁷ V/cm and $k$ = 0.1. All numerical results belong to this model. Define

$$P=s\int_0^{E_m}\beta\,dE=saE_m\,\mathrm{E}_2(b/E_m),$$

where $\mathrm{E}_2(z)=\int_1^\infty t^{-2}e^{-zt}\,dt$. Then

$$R\equiv\frac{M_p}{M_n}=e^{(1-k)P},\qquad M_n=\frac{1-k}{1-kR}. \tag{3}$$

Breakdown occurs at $R=1/k$, and below it $1<R<1/k$. The breakdown field is $E_B$ = 2.80 × 10⁶ V/cm, with $U_B$ = 1083 V. At the working point $E_m$ = 2.5 × 10⁶ V/cm, $M_n$ = 1.23, $M_p$ = 3.31 and $R$ = 2.69.

### Predictions by reasoning

A tilde marks a quantity affected by an error.

**(a) Doubled doping.** At fixed $E_m$, both $W$ and $P$ halve and $R$ becomes $\sqrt R$. The multiplication factors fall, to $M_n$ = 1.08 and $M_p$ = 1.77. Since Eq. (2) holds for each $N$, the extracted coefficients are unchanged.

Breakdown requires a fixed $P$, so $\int_0^{E_B}\beta\,dE\propto N$. With $U_B\propto E_B^2/N$,

$$\frac{d\ln E_B}{d\ln N}=\frac1g,\qquad \frac{d\ln U_B}{d\ln N}=\frac2g-1,\qquad g=\frac{E_B\,\beta(E_B)}{\int_0^{E_B}\beta\,dE}.$$

Here $g$ = 7.13, which exceeds 2. The accessible field range therefore widens while the breakdown voltage falls.

**(b) Misjudged doping.** Put $r=\sqrt{1+\delta}$. The field inferred from $U$ is $rE_m$. The prefactor in Eq. (2) grows by $r^2$ and each field derivative shrinks by $1/r$, so both coefficients are multiplied by $r$ but assigned to too high a field. At the same nominal field $E$,

$$\frac{\tilde\alpha(E)}{\alpha(E)}=\frac{\tilde\beta(E)}{\beta(E)}=\frac{r\beta(E/r)}{\beta(E)}=re^{-(r-1)b/E}. \tag{4}$$

Because $\ln r<r-1$, the field shift dominates for $E<b$, and both coefficients come out too low.

**(c) Wrong gain scale.** A constant factor in $M_p$ cancels from both formulas in Eq. (2) and has no effect. A factor $1+\gamma$ in $M_n$ lowers the extracted $\beta$ but leaves the logarithmic derivative, and hence $\alpha-\beta$, unchanged:

$$\tilde\beta=\frac{\beta}{1+\gamma},\qquad \tilde\alpha=\alpha-\frac{\gamma}{1+\gamma}\,\beta. \tag{5}$$

Both coefficients drop by the same amount, so the relative error of $\alpha$ is $1/k$ times that of $\beta$. The extracted $\alpha$ turns negative for $\gamma>k/(1-k)$ = 0.111.

**(d) Mixed injection.** The multiplied currents add. For bias-independent $f$,

$$\tilde M_n=(1-f)M_n+fM_p=DM_n,\qquad D=1+f(R-1)>1,$$

so $\tilde\beta=\beta/D$ is too low. The ratio $\tilde M_n/M_p=(1-f)/R+f$ also falls more slowly with field, and Eq. (2) gives $\tilde\alpha-\tilde\beta=(1-f)(\alpha-\beta)/D$. Together these yield

$$\frac{\tilde\beta}{\beta}=\frac1D,\qquad \frac{\tilde\alpha}{\alpha}=1+\frac{f\,(1/k-R)}{D}. \tag{6}$$

Since $R<1/k$, the extracted $\alpha$ is too high.

### Calculation

The estimates hold $g$ constant in (a) and are of first order in $\delta$, $\gamma$ or $f$ otherwise. The calculated values follow from solving $R=1/k$ at the doubled doping and from Eqs. (4)–(6) at the working point. All entries are relative changes.

| Change | Quantity | Estimate | Estimated (%) | Calculated (%) |
|---|---|---|---|---|
| (a) | $E_B$ | $2^{1/g}-1$ | +10.2 | +10.6 |
| (a) | $U_B$ | $2^{2/g-1}-1$ | -39.3 | -38.8 |
| (b) | $\alpha$ and $\beta$ | $\tfrac12\delta(1-b/E_m)$ | -25.0 | -21.7 |
| (c), in $M_n$ | $\beta$ | $-\gamma$ | -5.0 | -4.8 |
| (c), in $M_n$ | $\alpha$ | $-\gamma/k$ | -50.0 | -47.6 |
| (d) | $\beta$ | $-f(R-1)$ | -8.4 | -7.8 |
| (d) | $\alpha$ | $f(1/k-R)$ | +36.6 | +33.7 |

Errors (c) and (d) both inflate the apparent $M_n$, and at the working point both change the smaller coefficient $\alpha$ by a larger fraction than $\beta$. They move $\alpha$ in opposite directions: the constant factor leaves the slope of $\ln(M_n/M_p)$ intact, whereas the admixed holes flatten it.